# Why Platinum Diffusion near 730 C Counts Stored Vacancies in Silicon: verification in Python

```python
"""
Result under test: platinum diffused into silicon near 730 C reads stored vacancies.
Bulk substitutional Pt, s, obeys  s*(1 + Veq/seq) - F2/s = Q,  F2 = Ieq*seq,
where Q = s + V - I is conserved by all local reactions:
  Pt_i + V = Pt_s (Frank-Turnbull), Pt_i = Pt_s + I (kick-out), I + V = 0.
Symbols: ci interstitial Pt, cs substitutional Pt, cv stored vacancies,
cI self-interstitials (all cm^-3); D diffusivities (cm^2/s); suffix eq = equilibrium.
Escape of self-interstitials adds an edge layer governed by P = D_I*Ieq*seq.
All material data are round, rough inputs. The Pt_s equilibrium seq is set about two
orders of magnitude or more above solubility fits for Pt in silicon, so the floor,
the edge depth and the 900 C figures illustrate the model, not real wafers.
"""
import numpy as np
from types import SimpleNamespace
from scipy import constants as const
from scipy.integrate import odeint, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf, erfc, erfcinv

KB = const.k / const.e                 # eV/K
T_REF = 730.0 + const.zero_Celsius     # K
HALF = 0.035                           # half wafer thickness, cm
RADIUS = 5e-8                          # capture radius, cm
V0 = 1e13                              # stored vacancies, cm^-3
T_ANNEAL = 1200.0                      # s
UM = 1e4                               # um per cm


def parameters(temp_c, d_vac=1e-9, vacancy_supply=1.0):
    temp = temp_c + const.zero_Celsius
    x = (1 / T_REF - 1 / temp) / KB
    p = SimpleNamespace()
    p.Di, p.cieq = 5e-6 * np.exp(0.4 * x), 1e13 * np.exp(1.6 * x)
    p.DI, p.Ieq = 1e-7 * np.exp(1.8 * x), 3e7 * np.exp(3.1 * x)
    p.seq = 1e16 * np.exp(1.5 * x)
    p.Dv = d_vac
    # binding lowers mobility and raises the pool, leaving their product unchanged
    p.Veq = vacancy_supply * p.DI * p.Ieq / d_vac
    p.F2 = p.Ieq * p.seq
    p.P = p.DI * p.F2
    p.kF = 4 * np.pi * RADIUS * (p.Di + p.Dv)
    p.kK = 4 * np.pi * RADIUS * p.DI
    p.kR = 4 * np.pi * RADIUS * (p.DI + p.Dv)
    return p


def reaction_rates(p, ci, cs, cv, cI, speed):
    frank_turnbull = p.kF * (ci * cv - p.cieq * p.Veq * cs / p.seq)
    kick_out = speed * p.kK * (p.F2 * ci / p.cieq - cs * cI)
    recombination = p.kR * (cI * cv - p.Ieq * p.Veq)
    return frank_turnbull, kick_out, recombination


def make_mesh(first=5e-8, ratio=1.15, largest=5e-4):
    widths, total, step = [], 0.0, first
    while total < HALF:
        widths.append(step)
        total += step
        step = min(step * ratio, largest)
    w = np.array(widths) * HALF / total
    return w, np.cumsum(w) - w / 2


def simulate(p, vacancies, times, mesh, speed=1.0):
    """Half wafer, surface at x = 0, mirror plane at x = HALF."""
    w, x = mesh
    n = len(w)
    gaps = np.diff(x)[:, None]
    D = np.array([p.Di, p.Dv, p.DI])
    surface = np.array([p.cieq, p.Veq, p.Ieq])
    flux = np.zeros((n + 1, 3))
    out = np.zeros((n, 4))
    mobile = [0, 2, 3]

    def rhs(y, t):
        c = y.reshape(n, 4)
        m = c[:, mobile]
        flux[0] = D * (surface - m[0]) / (w[0] / 2)
        flux[1:-1] = D * (m[:-1] - m[1:]) / gaps
        div = (flux[:-1] - flux[1:]) / w[:, None]
        f, k, r = reaction_rates(p, c[:, 0], c[:, 1], c[:, 2], c[:, 3], speed)
        out[:, 0] = div[:, 0] - f - k
        out[:, 1] = f + k
        out[:, 2] = div[:, 1] - f - r
        out[:, 3] = div[:, 2] + k - r
        return out.ravel().copy()

    start = np.zeros((n, 4))
    start[:, 2] = vacancies
    start[:, 3] = p.Ieq
    sol, info = odeint(rhs, start.ravel(), times, ml=4, mu=4, rtol=1e-7,
                       atol=1e5, mxstep=200000, full_output=True)
    assert info["message"] == "Integration successful.", info["message"]
    return sol.reshape(len(times), n, 4)


def closed_reading(p, Q, scale=1.0):
    a = 1 + p.Veq / p.seq
    return (Q + np.sqrt(Q * Q + 4 * a * scale * p.F2)) / (2 * a)


def closed_kinetics(p, vac, speed=1.0):
    """Integrate the reactions in a closed volume and count net events."""
    def rhs(t, y):
        f, k, r = reaction_rates(p, p.cieq, y[0], y[1], y[2], speed)
        return [f + k, -f - r, k - r, f, k]
    sol = solve_ivp(rhs, (0, 1e4), [0, vac, p.Ieq, 0, 0], method="LSODA",
                    rtol=1e-9, atol=1e3)
    assert sol.success
    return sol.y[:, -1]


def meeting_time(p, vac):
    lam = brentq(lambda z: np.sqrt(np.pi) * z * np.exp(z * z) * erf(z)
                 - p.cieq / vac, 1e-5, 5)
    return (HALF / (2 * lam)) ** 2 / p.Di


def edge_solution(p, bulk, time, factor=1.1):
    """Uptake per face and depth where cs = factor*bulk, local equilibrium."""
    beta = brentq(lambda b: np.sqrt(np.pi) * b * np.exp(b * b) * (1 + erf(b))
                  - (p.seq / bulk - 1), 0, 6)
    vi, vs = 1 / bulk, 1 / p.seq
    z = erfcinv((1 - 1 / factor) * vi / (vi - vs) * (1 + erf(beta)))
    prim = lambda u: u * erfc(u) - np.exp(-u * u) / np.sqrt(np.pi)
    scale = 2 * np.sqrt(p.P * time)
    depth = scale * (vi * (z + beta)
                     - (vi - vs) * (prim(z) - prim(-beta)) / (1 + erf(beta)))
    return beta, beta * scale, depth


def edge_depth(x, cs, threshold):
    j = int(np.argmax(cs < threshold))
    assert j > 0
    a, b = np.log(cs[j - 1]), np.log(cs[j])
    return x[j - 1] + (x[j] - x[j - 1]) * (a - np.log(threshold)) / (a - b)


def uptake(mesh, profile, vacancies, p):
    q = profile[:, 1] + profile[:, 2] - profile[:, 3]
    return np.sum(mesh[0] * (q - vacancies + p.Ieq))


p = parameters(730)
mesh = make_mesh()
x = mesh[1]
ends = np.array([0.0, T_ANNEAL])
floor = np.sqrt(p.F2)

# closed volume: reading, path counting, independence of kick-out speed
closed_rows = []
for vac in (0.0, 1e12, 1e13):
    final = closed_kinetics(p, vac)
    law = closed_reading(p, vac - p.Ieq)
    assert abs(final[0] / law - 1) < 1e-4
    fast_final = closed_kinetics(p, vac, speed=100.0)
    assert abs(fast_final[0] / law - 1) < 1e-4
    closed_rows.append((vac, final[0], law))
share = final[3] / (final[3] + final[4])
assert share > 0.98

# wafer with uniform vacancies: kick-out on and off
times = np.concatenate([[0.0], np.linspace(1, 400, 400), [T_ANNEAL]])
history = simulate(p, V0, times, mesh)
normal = history[-1]
no_kick = simulate(p, V0, ends, mesh, speed=0.0)[-1]
probe = HALF / 2
reading = np.interp(probe, x, normal[:, 1])
reading_off = np.interp(probe, x, no_kick[:, 1])
predicted = closed_reading(p, V0 - p.Ieq)
kick_part = reading - reading_off
assert abs(reading / predicted - 1) < 2e-3
assert abs(kick_part / (predicted - V0) - 1) < 0.15

# arrival of the platinum front at mid-wafer
mid_vac = history[:, -1, 2]
j = int(np.argmax(mid_vac < V0 / 2))
arrival = np.interp(-V0 / 2, -mid_vac[j - 1:j + 1], times[j - 1:j + 1])
arrival_law = meeting_time(p, V0)
assert abs(arrival / arrival_law - 1) < 0.05

# edge layer: very fast kick-out against the local-equilibrium solution
p_edge = parameters(730, vacancy_supply=0.0)
fast = simulate(p_edge, V0, ends, mesh, speed=1e5)[-1]
bulk_edge = closed_reading(p_edge, V0 - p_edge.Ieq)
beta, dose_law, depth_law = edge_solution(p_edge, bulk_edge, T_ANNEAL)
depth_fast = edge_depth(x, fast[:, 1], 1.1 * bulk_edge)
dose_fast = uptake(mesh, fast, V0, p_edge)
depth_normal = edge_depth(x, normal[:, 1], 1.1 * predicted)
dose_normal = uptake(mesh, normal, V0, p)
assert abs(depth_fast / depth_law - 1) < 0.05
assert abs(dose_fast / dose_law - 1) < 0.05
assert dose_normal < dose_fast
assert max(depth_normal, depth_fast) < 0.1 * HALF

# wafer without stored vacancies: kick-out floor
empty = simulate(p, p.Veq, ends, mesh)[-1]
floor_law = closed_reading(p, p.Veq - p.Ieq)
assert abs(empty[-1, 1] / floor_law - 1) < 0.03

# mapping a depth-varying vacancy profile, bound and mobile vacancies
profile = V0 * (1 - 0.5 * np.cos(2 * np.pi * x / HALF))
window = (x > 50 / UM) & (x < HALF - 15 / UM)
map_error = {}
for d_vac in (1e-9, 1e-6):
    mapped = simulate(parameters(730, d_vac), profile, ends, mesh)[-1][:, 1]
    map_error[d_vac] = np.max(np.abs(mapped / profile - 1)[window])
assert map_error[1e-9] < 0.04
assert map_error[1e-6] > 0.2

# hot anneal without stored vacancies: kick-out takes control
hot = parameters(900, d_vac=1e-6)
t_long = 3.6e5
hot_run = simulate(hot, hot.Veq, np.array([0, T_ANNEAL, t_long]), mesh)
hot_short, hot_long = hot_run[1, -1, 1], hot_run[2, -1, 1]
hot_law = np.sqrt(np.pi * hot.P * t_long) / HALF
assert abs(hot_long / hot_law - 1) < 0.05
assert hot_short > V0

# mesh convergence
coarse_mesh = make_mesh(first=1e-7, ratio=1.3, largest=1e-3)
coarse = simulate(p, V0, ends, coarse_mesh)[-1]
reading_shift = np.interp(probe, coarse_mesh[1], coarse[:, 1]) / reading - 1
depth_shift = edge_depth(coarse_mesh[1], coarse[:, 1], 1.1 * predicted) - depth_normal
assert abs(reading_shift) < 2e-3 and abs(depth_shift) * UM < 1.0

# sizes of neglected effects
quench_time = 10.0
quench_bound = p.kK * p.F2 * quench_time
gap, m_e, m_h = 0.85, 1.1, 0.9
dos = 2 * (2 * np.pi * const.m_e * const.k * T_REF / const.h**2) ** 1.5 * 1e-6
n_i = dos * (m_e * m_h) ** 0.75 * np.exp(-gap / (2 * KB * T_REF))

print(f"wafer thickness {2*HALF*UM:.0f} um, anneal {T_ANNEAL:.0f} s at 730 C")
print(f"stored vacancies V0 {V0:.2e} cm^-3, capture radius {RADIUS*1e7:.2f} nm")
print(f"Pt_i: D {p.Di:.2e} cm^2/s, equilibrium {p.cieq:.2e} cm^-3")
print(f"self-interstitial: D {p.DI:.2e} cm^2/s, equilibrium {p.Ieq:.2e} cm^-3")
print(f"bound vacancy pool: D {p.Dv:.2e} cm^2/s, equilibrium {p.Veq:.2e} cm^-3")
print(f"Pt_s equilibrium {p.seq:.2e} cm^-3")
print("energies (eV): D_i 0.4, Pt_i 1.6, D_I 1.8, I 3.1, Pt_s 1.5 (inputs)")
print(f"F2 {p.F2:.2e} cm^-6, floor F {floor:.3e} cm^-3, P {p.P:.2e} cm^-4 s^-1")
print(f"capture rate per vacancy, Frank-Turnbull {p.kF*p.cieq:.2f} s^-1")
print(f"initial rate per Pt_i: Frank-Turnbull {p.kF*V0:.2f} s^-1")
print(f"initial rate per Pt_i: kick-out {p.kK*p.F2/p.cieq:.2e} s^-1")
for vac, got, law in closed_rows:
    print(f"closed volume V0 {vac:.1e}: kinetics {got:.4e}, law {law:.4e} cm^-3")
print(f"net Frank-Turnbull share of Pt_s at V0 1e13: {100*share:.2f} %")
print(f"wafer reading at quarter thickness {reading:.4e} cm^-3")
print(f"law for that reading {predicted:.4e} cm^-3")
print(f"reading with kick-out off {reading_off:.4e} cm^-3")
print(f"kick-out part {kick_part:.2e}, law {predicted-V0:.2e} cm^-3")
print(f"kick-out part relative to V0 {100*kick_part/V0:.2f} %")
print(f"front reaches mid-wafer: simulated {arrival:.1f} s, law {arrival_law:.1f} s")
print(f"edge: beta {beta:.3f}, scale sqrt(P t)/bulk "
      f"{np.sqrt(p.P*T_ANNEAL)/bulk_edge*UM:.2f} um")
print(f"edge depth (+10 %), fast kick-out {depth_fast*UM:.2f} um, law {depth_law*UM:.2f} um")
print(f"edge depth (+10 %), diffusion-limited kick-out {depth_normal*UM:.2f} um")
print(f"uptake per face, fast {dose_fast:.3e}, law {dose_law:.3e} cm^-2")
print(f"uptake per face, diffusion-limited {dose_normal:.3e} cm^-2")
print(f"vacancies in half wafer {V0*HALF:.2e} cm^-2")
print(f"no stored vacancies: mid-wafer {empty[-1,1]:.3e}, law {floor_law:.3e} cm^-3")
print(f"map of 0.5e13-1.5e13 profile: largest error away from face and mid-wafer, D_V 1e-9: {100*map_error[1e-9]:.2f} %")
print(f"same map, mobile vacancies D_V 1e-6 cm^2/s: {100*map_error[1e-6]:.1f} %")
print(f"900 C, no stored vacancies, 1200 s: mid-wafer {hot_short:.3e} cm^-3")
print(f"900 C, 100 h: mid-wafer {hot_long:.3e}, long-time law {hot_law:.3e} cm^-3")
print("T (C) | closed kick-out part/V0 (%) | edge scale (um) | front meeting time (s)")
for temp_c in (600, 700, 730, 750, 900):
    q = parameters(temp_c)
    # large-pool vacancy equilibrium is irrelevant here, so only F2 enters
    s_t = (V0 + np.sqrt(V0**2 + 4 * q.F2)) / 2
    print(f"{temp_c} | {100*(s_t/V0-1):.3g} | {np.sqrt(q.P*T_ANNEAL)/s_t*UM:.3g}"
          f" | {meeting_time(q, V0):.4g}")
print(f"F2 ten times larger: kick-out part/V0 "
      f"{100*(closed_reading(p, V0-p.Ieq, 10)/V0-1):.2f} %")
print(f"leftover Pt_i converted in {quench_time:.0f} s cool-down, at most "
      f"{quench_bound:.2e} cm^-3 ({100*quench_bound/V0:.1f} % of V0)")
print(f"intrinsic carriers at 730 C (gap {gap} eV, rough) {n_i:.1e} cm^-3")
print(f"coarser mesh ({len(coarse_mesh[0])} for {len(x)} cells): reading shift "
      f"{100*reading_shift:.4f} %, edge shift {depth_shift*UM:.3f} um")
print("done: every assertion held")
```

Printed output:

```
wafer thickness 700 um, anneal 1200 s at 730 C
stored vacancies V0 1.00e+13 cm^-3, capture radius 0.50 nm
Pt_i: D 5.00e-06 cm^2/s, equilibrium 1.00e+13 cm^-3
self-interstitial: D 1.00e-07 cm^2/s, equilibrium 3.00e+07 cm^-3
bound vacancy pool: D 1.00e-09 cm^2/s, equilibrium 3.00e+09 cm^-3
Pt_s equilibrium 1.00e+16 cm^-3
energies (eV): D_i 0.4, Pt_i 1.6, D_I 1.8, I 3.1, Pt_s 1.5 (inputs)
F2 3.00e+23 cm^-6, floor F 5.477e+11 cm^-3, P 3.00e+16 cm^-4 s^-1
capture rate per vacancy, Frank-Turnbull 31.42 s^-1
initial rate per Pt_i: Frank-Turnbull 31.42 s^-1
initial rate per Pt_i: kick-out 1.88e-03 s^-1
closed volume V0 0.0e+00: kinetics 5.4771e+11, law 5.4771e+11 cm^-3
closed volume V0 1.0e+12: kinetics 1.2416e+12, law 1.2416e+12 cm^-3
closed volume V0 1.0e+13: kinetics 1.0030e+13, law 1.0030e+13 cm^-3
net Frank-Turnbull share of Pt_s at V0 1e13: 99.70 %
wafer reading at quarter thickness 1.0031e+13 cm^-3
law for that reading 1.0030e+13 cm^-3
reading with kick-out off 1.0003e+13 cm^-3
kick-out part 2.87e+10, law 2.99e+10 cm^-3
kick-out part relative to V0 0.29 %
front reaches mid-wafer: simulated 156.1 s, law 159.3 s
edge: beta 2.202, scale sqrt(P t)/bulk 5.98 um
edge depth (+10 %), fast kick-out 11.66 um, law 11.65 um
edge depth (+10 %), diffusion-limited kick-out 13.09 um
uptake per face, fast 2.636e+10, law 2.643e+10 cm^-2
uptake per face, diffusion-limited 8.311e+09 cm^-2
vacancies in half wafer 3.50e+11 cm^-2
no stored vacancies: mid-wafer 5.454e+11, law 5.492e+11 cm^-3
map of 0.5e13-1.5e13 profile: largest error away from face and mid-wafer, D_V 1e-9: 3.47 %
same map, mobile vacancies D_V 1e-6 cm^2/s: 69.2 %
900 C, no stored vacancies, 1200 s: mid-wafer 5.861e+13 cm^-3
900 C, 100 h: mid-wafer 1.122e+15, long-time law 1.124e+15 cm^-3
T (C) | closed kick-out part/V0 (%) | edge scale (um) | front meeting time (s)
600 | 0.000109 | 0.0242 | 3919
700 | 0.0581 | 1.92 | 294.1
730 | 0.299 | 5.98 | 159.3
750 | 0.842 | 12.3 | 110.5
900 | 214 | 409 | 16.88
F2 ten times larger: kick-out part/V0 2.91 %
leftover Pt_i converted in 10 s cool-down, at most 1.88e+11 cm^-3 (1.9 % of V0)
intrinsic carriers at 730 C (gap 0.85 eV, rough) 1.1e+18 cm^-3
coarser mesh (67 for 130 cells): reading shift -0.0000 %, edge shift -0.028 um
done: every assertion held
```
